# Schenk's silicon band-gap narrowing: four shifts, doping and temperature: test program

```python
"""Schenk's finite-temperature band-gap narrowing model for silicon.

Result under test: the closed fit for the exchange-correlation (xc) and ionic
shifts of both band edges, compared with a random-phase (RPA) calculation that
is made here from Matsubara sums.  All shifts are given as positive narrowing.

Units inside: excitonic Rydberg and excitonic Bohr radius, so v(q) = 8 pi/q^2
and the band energy is alpha_a k^2, alpha_a = reduced mass / mass of carrier a.
Index 0 = electrons, 1 = holes; g = spin times valley (or band) degeneracy;
ups = kT/Rydberg; dens = [n, p]; n_ion = density of ionized dopants.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
EPS_R = 11.7
MASS = np.array([0.321, 0.346])
REDUCED = MASS.prod() / MASS.sum()
ALPHA = REDUCED / MASS
G = np.array([12.0, 4.0])
RY_MEV = (const.value("Rydberg constant times hc in eV") * 1e3
          * REDUCED / EPS_R**2)
A_CM = const.value("Bohr radius") * 100 * EPS_R / REDUCED
K_MEV = const.k / const.e * 1e3

# coefficients of the fit, [electrons, holes]
B = np.array([8.0, 1.0])
C = np.array([1.3346, 1.2365])
D = np.array([0.893, 1.153])
H = np.array([3.91, 4.20])
J = np.array([2.8585, 2.9307])
KK = np.array([0.012, 0.19])
QQ = np.array([0.75, 0.25])


def schenk(dens, n_ion, ups):
    """Closed model: xc and ionic narrowing, each for [electrons, holes]."""
    dens = np.asarray(dens, float)
    total = dens.sum()
    n_p = ALPHA @ dens
    weight = (4 * pi)**3 * total**2
    cold = (48 * dens / (pi * G))**(1 / 3) + C * np.log1p(D * n_p**(7 / 30))
    top = (weight * cold + 8 * pi * ALPHA * dens / G * ups**2
           + np.sqrt(8 * pi * total) * ups**2.5)
    bottom = (weight + ups**3 + B * np.sqrt(total) * ups**2
              + 40 * total**1.5 * ups)
    u = total**2 / ups**3
    ion_bottom = (np.sqrt(ups * total / (2 * pi))
                  * (1 + H * np.log1p(np.sqrt(total) / ups))
                  + J * u * n_p**0.75 * (1 + KK * n_p**QQ))
    return top / bottom, n_ion * (1 + u) / ion_bottom


def fermi_energy(density, a):
    return ALPHA[a] * (6 * pi**2 * density / G[a])**(2 / 3)


def momentum_grid(density, a, ups, count):
    k_max = np.sqrt((fermi_energy(density, a) + 32 * ups) / ALPHA[a])
    return (np.arange(count) + 0.5) * k_max / count


def solve_eta(density, a, ups, k):
    """Reduced Fermi level that gives the wanted density on the grid k."""
    step = k[1] - k[0]

    def mismatch(eta):
        f = expit(eta - ALPHA[a] * k**2 / ups)
        return np.log(G[a] * step / (2 * pi**2) * np.sum(k**2 * f) / density)
    return brentq(mismatch, -60.0, fermi_energy(density, a) / ups + 5,
                  xtol=1e-12)


def polarization_kernel(q, omega, a, k):
    """Array [q, omega, k]; contracted with g*step*k*f it gives P > 0."""
    al = ALPHA[a]
    qq, kk = q[:, None], k[None, :]
    numerator = 8 * al**2 * kk * qq**3
    minus = (al * (qq**2 - 2 * kk * qq))**2
    logs = np.log1p(numerator[:, None, :]
                    / (minus[:, None, :] + omega[None, :, None]**2))
    return logs / (8 * pi**2 * al * q[:, None, None])


def rpa(dens, n_ion, ups, grid_dens=None):
    """RPA shifts and free energies; grid_dens only fixes the grids."""
    dens = np.asarray(dens, float)
    dens = np.maximum(dens, 1e-9 * dens.sum())
    ref = dens if grid_dens is None else np.asarray(grid_dens, float)
    kappa = np.sqrt(8 * pi * ref.sum() / ups)
    x, w = np.polynomial.legendre.leggauss(80)
    low, high = np.log(1e-3 * min(kappa, 1.0)), np.log(80.0)
    q = np.exp(low + (high - low) * (x + 1) / 2)
    measure = w * (high - low) / 2 * q**3 / (2 * pi**2)
    v = 8 * pi / q**2
    # Matsubara sum: 24 terms one by one, the smooth rest as an integral
    x, w = np.polynomial.legendre.leggauss(24)
    span = np.log(400.0)
    rest = 24.5 * np.exp(span * (x + 1) / 2)
    omega = 2 * pi * ups * np.concatenate([np.arange(1, 25), rest])
    weight = np.concatenate([[1.0], 2 * np.ones(24), w * span * rest])
    pol = np.zeros((q.size, weight.size))
    slope_pol, exchange = [], np.zeros(2)
    for a in (0, 1):
        parts = []
        for freq, count in ((np.zeros(1), 6000), (omega, 240)):
            k = momentum_grid(ref[a], a, ups, count)
            step = k[1] - k[0]
            f = expit(solve_eta(dens[a], a, ups, k) - ALPHA[a] * k**2 / ups)
            df = f * (1 - f)
            dn = G[a] * step / (2 * pi**2) * np.sum(k**2 * df)
            kernel = G[a] * step * polarization_kernel(q, freq, a, k)
            parts.append((kernel @ (k * f), kernel @ (k * df) / dn))
            if count == 6000:
                exchange[a] = 2 / pi * step * f.sum()
        pol += np.hstack([parts[0][0], parts[1][0]])
        slope_pol.append(np.hstack([parts[0][1], parts[1][1]]))
    vp = v[:, None] * pol
    screen0 = v**2 / (1 + vp[:, 0])**2
    corr = np.array([ups / 2 * measure @ (v[:, None] * vp / (1 + vp) * s)
                     @ weight for s in slope_pol])
    ion = np.array([n_ion / 2 * np.sum(measure * screen0 * s[:, 0])
                    for s in slope_pol])
    ring = ups / 2 * measure @ (np.log1p(vp) - vp) @ weight
    ion_energy = -n_ion / 2 * np.sum(measure * v * vp[:, 0] / (1 + vp[:, 0]))
    rms = np.sqrt(n_ion * np.sum(measure * screen0))
    return dict(exchange=exchange, corr=corr, xc=exchange + corr, ion=ion,
                ring=ring, ion_energy=ion_energy, rms=rms)


def scaled(density_cm3):
    return density_cm3 * A_CM**3


def ups_of(temp):
    return K_MEV * temp / RY_MEV


U300 = ups_of(300.0)
print(f"Excitonic Rydberg {RY_MEV:.3f} meV, radius {A_CM*1e7:.4f} nm")
print(f"alpha_e {ALPHA[0]:.4f}, alpha_h {ALPHA[1]:.4f}, "
      f"kT/Ry at 300 K {U300:.4f}")

# --- polarization against its definition, (f_k - f_k+q) form ---------------
q_test, w_test, n_test = 1.7, 4.0, 0.8
k = momentum_grid(n_test, 0, U300, 600)
step = k[1] - k[0]
eta = solve_eta(n_test, 0, U300, k)
f = expit(eta - ALPHA[0] * k**2 / U300)
p_formula = (G[0] * step * polarization_kernel(
    np.array([q_test]), np.array([w_test]), 0, k)[0, 0] @ (k * f))
k = momentum_grid(n_test, 0, U300, 900) * 1.5
step = k[1] - k[0]
mu, w_mu = np.polynomial.legendre.leggauss(100)
e_k = ALPHA[0] * k[:, None]**2
gap = ALPHA[0] * (q_test**2 + 2 * k[:, None] * q_test * mu[None, :])
change = expit(eta - e_k / U300) - expit(eta - (e_k + gap) / U300)
p_direct = G[0] * step / (4 * pi**2) * np.sum(
    k[:, None]**2 * w_mu * change * gap / (gap**2 + w_test**2))
assert abs(p_formula / p_direct - 1) < 1e-4
print(f"Polarization formula/direct: {p_formula/p_direct:.6f}")

# --- exchange: derivative of the double momentum integral ------------------
k = momentum_grid(0.5, 1, U300, 800)
step = k[1] - k[0]
difference = np.abs(k[:, None] - k[None, :])
# endpoint-corrected trapezoid value for the logarithm on the diagonal
np.fill_diagonal(difference, step / (2 * pi))
log_matrix = np.log((k[:, None] + k[None, :]) / difference)
eta = solve_eta(0.5, 1, U300, k)


def exchange_and_density(level):
    occ = expit(level - ALPHA[1] * k**2 / U300)
    energy = -G[1] / (2 * pi**3) * step**2 * (k * occ) @ log_matrix @ (k * occ)
    return energy, G[1] * step / (2 * pi**2) * np.sum(k**2 * occ)


up, down = exchange_and_density(eta + 0.01), exchange_and_density(eta - 0.01)
x_direct = -(up[0] - down[0]) / (up[1] - down[1])
x_formula = 2 / pi * step * expit(eta - ALPHA[1] * k**2 / U300).sum()
assert abs(x_formula / x_direct - 1) < 1e-3
print(f"Exchange formula/direct: {x_formula/x_direct:.6f}")
for n_lim, ups_lim, limit in (
        (5.0, 0.02, (48 * 5.0 / (pi * G[0]))**(1 / 3)),
        (1e-4, U300, 8 * pi * ALPHA[0] * 1e-4 / (G[0] * U300))):
    k = momentum_grid(n_lim, 0, ups_lim, 6000)
    occ = expit(solve_eta(n_lim, 0, ups_lim, k) - ALPHA[0] * k**2 / ups_lim)
    assert abs(2 / pi * (k[1] - k[0]) * occ.sum() / limit - 1) < 2e-3

# --- correlation and ionic shifts: derivatives of free energies ------------
base = np.array([0.5, 0.2])
center = rpa(base, 0.3, U300)
for a in (0, 1):
    delta = np.zeros(2)
    delta[a] = 0.01 * base[a]
    plus = rpa(base + delta, 0.3, U300, base)
    minus = rpa(base - delta, 0.3, U300, base)
    for shift, energy in (("corr", "ring"), ("ion", "ion_energy")):
        numeric = -(plus[energy] - minus[energy]) / (2 * delta[a])
        assert abs(numeric / center[shift][a] - 1) < 3e-3

# --- dilute limit of the fit against RPA ------------------------------------
dilute = [1e-6, 0.0]
fit_xc, fit_ion = schenk(dilute, 1e-6, U300)
ref = rpa(dilute, 1e-6, U300)
# leading corrections to the limit are below one per cent at this density
assert np.all(np.abs(fit_xc / ref["xc"] - 1) < 0.02)
assert np.all(np.abs(fit_ion / ref["ion"] - 1) < 0.02)
print("Dilute fit/RPA xc e,h; ion e,h: "
      + " ".join(f"{r:.4f}" for r in [*(fit_xc / ref["xc"]),
                                      *(fit_ion / ref["ion"])]))

# --- neutral plasma n = p: bound states accuracy of a fit, not of numerics --
print("Plasma n=p: cm^-3, K, xc sum fit, RPA (meV), ratio")
for n_cm, temp in ((1e18, 300), (1e19, 300), (1e20, 300), (1e19, 40)):
    pair = [scaled(n_cm)] * 2
    fit = schenk(pair, 0.0, ups_of(temp))[0].sum()
    full = rpa(pair, 0.0, ups_of(temp))["xc"].sum()
    assert abs(fit / full - 1) < 0.25
    print(f"  {n_cm:.0e} {temp:4d} {fit*RY_MEV:7.2f} {full*RY_MEV:7.2f} "
          f"{fit/full:.3f}")

# --- one-sided doping at 300 K ----------------------------------------------
print("Doped, 300 K, meV: xc_e xc_h ion_e ion_h total")
saved = {}
for kind in ("n", "p"):
    for n_cm in (1e17, 1e18, 1e19, 1e20):
        n = scaled(n_cm)
        dens = [n, 0.0] if kind == "n" else [0.0, n]
        terms = np.concatenate(schenk(dens, n, U300)) * RY_MEV
        saved[kind, n_cm] = terms
        print(f"  {kind} {n_cm:.0e} fit "
              + " ".join(f"{t:6.2f}" for t in [*terms, terms.sum()]))
        if n_cm >= 1e18 and (kind == "n" or n_cm == 1e20):
            ref = rpa(dens, n, U300)
            full = np.concatenate([ref["xc"], ref["ion"]]) * RY_MEV
            # accuracy bound of the fit for a case with one carrier type
            assert abs(terms.sum() / full.sum() - 1) < 0.40
            print(f"  {kind} {n_cm:.0e} RPA "
                  + " ".join(f"{t:6.2f}" for t in [*full, full.sum()]))
            if kind == "n" and n_cm == 1e20:
                emitter = ref
                emitter_full = full

# --- temperature dependence --------------------------------------------------
print("n-type vs T: cm^-3, K, xc, ion, total (meV)")
drop_fit, drop_rpa = {}, {}
for n_cm in (1e18, 1e20):
    n = scaled(n_cm)
    totals = {}
    for temp in (200, 300, 400, 500):
        xc, ion = schenk([n, 0.0], n, ups_of(temp))
        totals[temp] = (xc.sum() + ion.sum()) * RY_MEV
        print(f"  {n_cm:.0e} {temp} {xc.sum()*RY_MEV:6.2f} "
              f"{ion.sum()*RY_MEV:6.2f} {totals[temp]:6.2f}")
    full = {}
    for temp in (200, 500):
        r = rpa([n, 0.0], n, ups_of(temp))
        full[temp] = (r["xc"].sum() + r["ion"].sum()) * RY_MEV
    drop_fit[n_cm] = 1 - totals[500] / totals[200]
    drop_rpa[n_cm] = 1 - full[500] / full[200]
    print(f"  fractional drop 200-500 K: fit {drop_fit[n_cm]:.3f}, "
          f"RPA {drop_rpa[n_cm]:.3f}")
for drop in (drop_fit, drop_rpa):
    assert drop[1e18] > 0
    assert drop[1e18] > abs(drop[1e20])

# --- emitter example and the size of neglected effects -----------------------
n = scaled(1e20)
total = saved["n", 1e20].sum()
kt = K_MEV * 300
k = momentum_grid(n, 0, U300, 6000)
eta = solve_eta(n, 0, U300, k)
band_density = G[0] * (U300 / (4 * pi * ALPHA[0]))**1.5
penalty = kt * (eta - np.log(n / band_density))
print("Emitter: n-type, 1e20 cm^-3, 300 K")
print(f"  density in excitonic units {n:.4f}")
print(f"  narrowing {total:.2f} meV = {total/RY_MEV:.3f} excitonic Ry")
print(f"  n_i,eff/n_i from narrowing alone {np.exp(total/(2*kt)):.3f}")
print(f"  fit minus RPA {total-emitter_full.sum():.2f} meV")
print(f"  Fermi level above band edge {eta*kt:.2f} meV")
print(f"  degeneracy penalty {penalty:.2f} meV, "
      f"net apparent {total-penalty:.2f} meV")

# ellipsoidal valleys: rough transverse and longitudinal masses
m_t, m_l = 0.19, 0.92
m_d = (m_t**2 * m_l)**(1 / 3)
x, w = np.polynomial.legendre.leggauss(60)
factor = np.sum(w / 2 / (m_t / m_d * (1 - x**2) + m_l / m_d * x**2))
loss = (1 - factor) * emitter["exchange"][0] * RY_MEV
print(f"  anisotropy: exchange factor {factor:.4f}, loss {loss:.2f} meV")
print(f"  rms screened donor potential below q cutoff {emitter['rms']*RY_MEV:.1f} meV")

# isolated donor level (rough) at the lower doping, spin degeneracy two
donor_mev = 45.0
n_all = scaled(1e18)
n_one = band_density / 2 * np.exp(-donor_mev / kt)
n_free = (-n_one + np.sqrt(n_one**2 + 4 * n_one * n_all)) / 2
partial = np.concatenate(schenk([n_free, 0.0], n_free, U300)).sum() * RY_MEV
print(f"1e18 cm^-3, {donor_mev:.0f} meV level: ionized {n_free/n_all:.3f}, "
      f"change {partial-saved['n', 1e18].sum():.2f} meV")
print("OK")
```

It prints:

```
Excitonic Rydberg 16.550 meV, radius 3.7182 nm
alpha_e 0.5187, alpha_h 0.4813, kT/Ry at 300 K 1.5620
Polarization formula/direct: 1.000000
Exchange formula/direct: 0.999987
Dilute fit/RPA xc e,h; ion e,h: 0.9969 1.0013 0.9995 0.9993
Plasma n=p: cm^-3, K, xc sum fit, RPA (meV), ratio
  1e+18  300   29.46   30.38 0.969
  1e+19  300   59.73   61.82 0.966
  1e+20  300  113.21  113.05 1.001
  1e+19   40   61.43   60.74 1.011
Doped, 300 K, meV: xc_e xc_h ion_e ion_h total
  n 1e+17 fit   3.55   4.53   2.02   2.00  12.11
  n 1e+18 fit   9.30   9.72   4.92   4.80  28.74
  n 1e+18 RPA  11.67  11.39   5.07   5.23  33.37
  n 1e+19 fit  24.03  12.24   9.48   9.00  54.75
  n 1e+19 RPA  25.36  24.18   9.31  10.56  69.41
  n 1e+20 fit  46.90  18.09  14.21  11.62  90.83
  n 1e+20 RPA  46.75  42.37  14.49  19.55 123.16
  p 1e+17 fit   3.48   4.74   2.02   2.00  12.25
  p 1e+18 fit   6.64  15.15   4.92   4.80  31.51
  p 1e+19 fit  10.52  31.85   9.52   9.05  60.93
  p 1e+20 fit  16.19  61.92  14.96  12.27 105.34
  p 1e+20 RPA  39.22  54.36  27.58  12.50 133.67
n-type vs T: cm^-3, K, xc, ion, total (meV)
  1e+18 200  19.70  10.25  29.94
  1e+18 300  19.03   9.71  28.74
  1e+18 400  18.32   9.19  27.51
  1e+18 500  17.52   8.71  26.23
  fractional drop 200-500 K: fit 0.124, RPA 0.203
  1e+20 200  65.30  25.34  90.64
  1e+20 300  64.99  25.83  90.83
  1e+20 400  64.69  26.66  91.35
  1e+20 500  64.38  27.71  92.09
  fractional drop 200-500 K: fit -0.016, RPA -0.022
Emitter: n-type, 1e20 cm^-3, 300 K
  density in excitonic units 5.1404
  narrowing 90.83 meV = 5.488 excitonic Ry
  n_i,eff/n_i from narrowing alone 5.793
  fit minus RPA -32.34 meV
  Fermi level above band edge 65.32 meV
  degeneracy penalty 31.84 meV, net apparent 58.99 meV
  anisotropy: exchange factor 0.9486, loss 1.40 meV
  rms screened donor potential below q cutoff 85.6 meV
1e18 cm^-3, 45 meV level: ionized 0.760, change -2.35 meV
OK
```
